# Circular dichroism from an oriented film and the question of chirality

**Q:** I have an oriented film that shows circular dichroism at normal incidence. My light is cleanly circular and my detector does not respond to polarization. A film that absorbs left and right circular light differently must be chiral. What else could it be?

**A:** Is there linear dichroism or linear birefringence in the film?

**Q:** Both, since it is oriented. But circular light has no preferred direction in the plane, so linear anisotropy should cancel.

**A:** It cancels at first order. Let us check the next order for a film that is achiral by construction. Take it homogeneous through its depth, with its own plane as a mirror plane. The permittivity then does not couple the normal $z$ to the plane, and at normal incidence only a $2\times2$ matrix $\varepsilon$ matters. It is symmetric if there is no magnetism. With fields varying as $e^{-i\omega t}$ and $k=\omega/c$, Maxwell's equations give

$$\mathbf E''=-k^2\varepsilon\,\mathbf E,\qquad \mathbf E(d)=J\,\mathbf E(0),\qquad J=e^{ikdN},\quad N^2=\varepsilon .$$

This is the forward wave; I leave out reflections at the faces for now. Use

$$\sigma_1=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad \sigma_2=\begin{pmatrix}0&1\\1&0\end{pmatrix},\quad \sigma_3=\begin{pmatrix}0&-i\\i&0\end{pmatrix}.$$

Since $N$ is symmetric, $N=n_0+m_1\sigma_1+m_2\sigma_2$, with no $\sigma_3$. Hence $J=e^{ikdn_0}e^{\mathbf v\cdot\boldsymbol\sigma}$ with $\mathbf v=ikd\,\mathbf m$.

**Q:** Where are the dichroism and the birefringence in $\mathbf v$?

**A:** Suppose first that both have axes $x$ and $y$. The logarithms of the two field amplitudes differ by $2v_1$. That difference is $i$ times the phase difference $b$, minus half the absorbance difference $a$, because absorbance refers to intensity. I use Naperian absorbance, $A=-\ln T$. So $v_1=-a/4+ib/2$. Turning an axis by $\alpha$ turns $\sigma_1$ into $\cos2\alpha\,\sigma_1+\sin2\alpha\,\sigma_2$. In general, then,

$$\mathbf v=-\tfrac14\mathbf a+\tfrac i2\mathbf b,\quad \mathbf a=a(\cos2\alpha,\sin2\alpha,0),\quad \mathbf b=b(\cos2\beta,\sin2\beta,0),$$

where $\alpha$ is the axis of stronger absorption and $\beta$ the slow axis. Nothing in the assumptions makes $\alpha=\beta$.

**Q:** Now send in circular light.

**A:** Left circular light travelling along $+z$ is $e_L=(1,i)/\sqrt2$, and right is $e_R=(1,-i)/\sqrt2$. They are eigenvectors of $\sigma_3$ with eigenvalues $+1$ and $-1$, and the expectation values of $\sigma_1$ and $\sigma_2$ vanish in both. The transmitted intensity is the expectation value of $J^\dagger J$, so we need its $\sigma_3$ part.

Because $(\mathbf v\cdot\boldsymbol\sigma)^2=\mathbf v\cdot\mathbf v=w^2$, the exponential series sums to $C+S\,\mathbf v\cdot\boldsymbol\sigma$, with $C=\cosh w$ and $S=\sinh w/w$. Apart from a common factor,

$$J^\dagger J\propto|C|^2+(C^*S\mathbf v+CS^*\mathbf v^*)\cdot\boldsymbol\sigma+|S|^2(\mathbf v^*\cdot\boldsymbol\sigma)(\mathbf v\cdot\boldsymbol\sigma).$$

The middle term lies in the plane and averages to zero. That is the cancellation you expected. The last product is $|\mathbf v|^2+i(\mathbf v^*\times\mathbf v)\cdot\boldsymbol\sigma$, and its cross product points along 3:

$$\mathbf v^*\times\mathbf v=\left(-\tfrac{\mathbf a}4-\tfrac{i\mathbf b}2\right)\times\left(-\tfrac{\mathbf a}4+\tfrac{i\mathbf b}2\right)=-\tfrac i4\,\mathbf a\times\mathbf b .$$

Multiplying by $i$ gives $X=\tfrac14(\mathbf a\times\mathbf b)_3=-\tfrac14ab\sin2(\alpha-\beta)$. Therefore

$$T_{L,R}\propto|C|^2+|S|^2|\mathbf v|^2\pm|S|^2X,$$

$$A_L-A_R=-\ln\frac{T_L}{T_R}=-2\,\mathrm{artanh}\frac{|S|^2X}{|C|^2+|S|^2|\mathbf v|^2}.$$

For small $a$ and $b$, $C$ and $S$ tend to 1 and $|\mathbf v|^2$ to 0, which leaves $-2X$:

$$\boxed{A_L-A_R\simeq\tfrac12\,ab\sin2(\alpha-\beta)}$$

**Q:** So an achiral film can give a signal. Can I remove it by rotating the film about the beam and averaging?

**A:** No. That rotation shifts $\alpha$ and $\beta$ equally, and only their difference enters. The term vanishes if the axes coincide or are perpendicular. It also grows as $d^2$ in a thin film, since $a$ and $b$ are each proportional to $d$.

**Q:** Is it large enough to matter?

**A:** Take a model film 2000 bohr (106 nm) thick with background permittivity 2.25. It has two in-plane oscillators: one at 0.10 hartree directed at 30°, and a stronger one at 0.13 hartree directed at 0°. At a photon energy of 0.10 hartree (2.72 eV), the first supplies most of the dichroism and the second most of the birefringence. The result is $a=0.195$ at $\alpha=29.1^\circ$ and $b=0.0702$ rad at $\beta=0.8^\circ$, so

$$\tfrac12\times0.195\times0.0702\times0.836=5.72\times10^{-3}.$$

Propagating the Maxwell fields gives $5.69\times10^{-3}$, so the leading formula is 0.4% too high relative to that value. To express this on an ellipticity scale, take as reference a film with circular dichroism alone. Linear light holds equal left and right amplitudes, and after such a film their ratio is $e^{-(A_L-A_R)/2}$, so $\tan\theta=(E_R-E_L)/(E_R+E_L)\simeq(A_L-A_R)/4$. On this scale the signal is 82 mdeg. It is not the ellipticity that linear light would acquire in our film, where the birefringence acts at first order. At half the thickness the signal falls to 0.251 of its value, close to the quadratic law. Reflections between the faces, still left out here, can change this dependence markedly.

**Q:** I still find it odd that an achiral object can tell left from right.

**A:** A vertical mirror, one containing the beam, would forbid it. It keeps the direction of travel and exchanges left and right, so a film with such a mirror must treat them alike. Misaligned axes remove every vertical mirror. The mirror that remains is the film plane, and it reverses the beam. It relates left light entering one face to right light entering the other, and it does not relate left to right at the same face.

The matrix $J$ also shows where the difference sits. The amplitudes for keeping the handedness are

$$e_L^\dagger Je_L=\tfrac12[J_{xx}+J_{yy}+i(J_{xy}-J_{yx})],\qquad e_R^\dagger Je_R=\tfrac12[J_{xx}+J_{yy}-i(J_{xy}-J_{yx})].$$

They are equal because $J$ is symmetric. The amplitudes for changing it are

$$L\to R:\ \tfrac12(J_{xx}-J_{yy}+2iJ_{xy}),\qquad R\to L:\ \tfrac12(J_{xx}-J_{yy}-2iJ_{xy}),$$

and their moduli can differ. In the example, 0.90597 of the intensity keeps its handedness in either case, while $6.8\times10^{-4}$ goes from left to right and $5.85\times10^{-3}$ from right to left. The totals are $T_L=0.90664$ and $T_R=0.91182$, and $\ln(T_R/T_L)$ returns $5.7\times10^{-3}$.

**Q:** Then what happens if I turn the film over?

**A:** Turn it by 180° about the in-plane $x$ axis. This operation, $(x,y,z)\to(x,-y,-z)$, is the mirror $z\to-z$ followed by the mirror $y\to-y$. The first leaves the film unchanged. The turned film is therefore the vertical mirror image of the original, and that mirror exchanges left and right for the same beam. Hence $T_L$ of the turned film equals $T_R$ of the original, and the signal reverses exactly. In the formula, $\alpha\to-\alpha$ and $\beta\to-\beta$ change the sign of the sine.

No expansion was used, and reflections are covered. For the same film in vacuum with all reflections kept, the two faces give $+4.67\times10^{-3}$ and $-4.67\times10^{-3}$. From the front, the film absorbs a fraction 0.0836 of left light and 0.0794 of right light. The differential absorption is real, although the film is achiral.

If a substrate is turned together with the film, the pair no longer has the film-plane mirror. An isotropic substrate still leaves the reversal exact, reflections included: it shares the eigenvectors of $\varepsilon$, so each eigenpolarization is a scalar problem whose transmission is the same from either side. A birefringent or dichroic substrate can break the reversal.

**Q:** And true circular dichroism would not reverse?

**A:** Describe chirality by a scalar $\kappa$, with $\mathbf D=\varepsilon\mathbf E+i\kappa\mathbf H$ and $\mathbf B=\mathbf H-i\kappa\mathbf E$. Then

$$\hat z\times\mathbf E'=ik(\mathbf H-i\kappa\mathbf E),\qquad \hat z\times\mathbf H'=-ik(\varepsilon\mathbf E+i\kappa\mathbf H).$$

Let $\varepsilon$ be isotropic. For a left circular wave of index $n$ with $\mathbf H=h\mathbf E$, use $\hat z\times e_L=-ie_L$. The first equation gives $n-\kappa=ih$, and the second gives $(n-\kappa)h=-i\varepsilon$. Eliminating $h$ gives $(n-\kappa)^2=\varepsilon$, so $n_L=\sqrt\varepsilon+\kappa$. For right light $\hat z\times e_R=+ie_R$, which changes the sign of $\kappa$, so $n_R=\sqrt\varepsilon-\kappa$. Hence

$$A_L-A_R=2kd\,\mathrm{Im}(n_L-n_R)=4kd\,\mathrm{Im}\,\kappa .$$

A scalar is unchanged when the film is turned, so this signal keeps its sign. It is also linear in $d$.

**Q:** If both effects are present, can I add and subtract the two readings?

**A:** Yes, if $a$ and $b$ are small. Symmetry then limits the errors, but they grow with thickness. A vertical mirror reverses $\kappa$ and exchanges left and right, and it acts on $\varepsilon$ as turning the film does. So the reading of the turned film is minus the original reading with $\kappa\to-\kappa$. Half the sum of the readings is then odd in $\kappa$, and half the difference is even. Rotating the film by 90° about the beam reverses both $\mathbf a$ and $\mathbf b$ without changing the signal, so the anisotropy enters in even degree. Half the sum is therefore $4kd\,\mathrm{Im}\,\kappa$ plus terms of at least third order.

Give the model film $\kappa=(5+5i)\times10^{-4}$. With $kd=1.46$, the true signal should be $4\times1.46\times5\times10^{-4}=2.92\times10^{-3}$. One-way propagation gives $8.61\times10^{-3}$ from one face and $-2.78\times10^{-3}$ from the other. Half the sum is $2.91\times10^{-3}$, within 0.2% of the true value, and half the difference is $5.69\times10^{-3}$, the achiral term.

**Q:** Could the shape of the spectrum warn me before I turn the film?

**A:** Not reliably. Write the anisotropic part of $\varepsilon$ as $\mathbf e\cdot\boldsymbol\sigma$. Squaring $N$ gives $\mathbf e=2n_0\mathbf m$, so $X=\dfrac{k^2d^2}{4|n_0|^2}\,i(\mathbf e^*\times\mathbf e)_3$. An oscillator of strength $S_j$ along $\theta_j$ contributes

$$\frac{S_j}{2D_j}(\cos2\theta_j,\sin2\theta_j,0),\qquad D_j=\omega_j^2-\omega^2-i\gamma_j\omega,$$

to $\mathbf e$. For two oscillators, the cross product contains $1/(D_1^*D_2)-1/(D_2^*D_1)=-2i\,\mathrm{Im}(D_1^*D_2)/(|D_1|^2|D_2|^2)$, multiplied by $\tfrac14S_1S_2\sin2(\theta_2-\theta_1)$. With $-2X$ this becomes

$$A_L-A_R\simeq\left(\frac{kd}{2|n_0|}\right)^2S_1S_2\,\frac{\mathrm{Im}(D_1^*D_2)}{|D_1|^2|D_2|^2}\,\sin2(\theta_1-\theta_2),$$

$$\mathrm{Im}(D_1^*D_2)=\omega[\gamma_1(\omega_2^2-\omega^2)-\gamma_2(\omega_1^2-\omega^2)].$$

For equal widths the bracket is $\gamma(\omega_2^2-\omega_1^2)$, and the signal in this model has one sign at all frequencies. It looks like ordinary absorption-like bands: $5.7\times10^{-3}$ at the first resonance and $5.2\times10^{-3}$ at the second. Unequal widths can add a sign change. Reducing the second width from 0.005 to 0.003 hartree puts one at 0.165 hartree. Neither shape identifies the cause.

With $n_0$ replaced by its background value 1.5, the formula gives $5.9\times10^{-3}$ and $7.7\times10^{-3}$ at the two resonances. The second is 47% too high relative to the propagated value. There the strong oscillator adds an imaginary part $S_2/(\gamma\omega)=10^{-3}/(0.005\times0.13)\simeq1.5$ to a background of 2.25, so a weak-film expansion is not justified.

**Q:** Then turning the film settles the matter. If the signal reverses it is an artefact, and if any part survives the film is chiral.

**A:** The first half needs a film without magnetism, as we have assumed. If a film is magnetized along its normal, turning it over also turns the magnetization, and this reverses a genuine circular dichroism. The second half fails if it is meant to say that the material is chiral, and it can fail in two ways. First, the film may not be homogeneous in depth. Put a pure retarder in front of a pure dichroic layer. The retarder acts as $U=\cos\frac b2+i\sin\frac b2\,\hat{\mathbf b}\cdot\boldsymbol\sigma$. The dichroic layer transmits the expectation value of $\cosh\frac a2-\sinh\frac a2\,\hat{\mathbf a}\cdot\boldsymbol\sigma$, apart from a common factor. In $U^\dagger(\hat{\mathbf a}\cdot\boldsymbol\sigma)U$, the only part along $\sigma_3$ comes from the commutator:

$$i\sin\tfrac b2\cos\tfrac b2\,[\hat{\mathbf a}\cdot\boldsymbol\sigma,\hat{\mathbf b}\cdot\boldsymbol\sigma]=-\sin b\,(\hat{\mathbf a}\times\hat{\mathbf b})_3\,\sigma_3=\sin b\,\sin2(\alpha-\beta)\,\sigma_3 .$$

So $T_{L,R}\propto\cosh\frac a2\mp\sinh\frac a2\sin b\sin2(\alpha-\beta)$, and

$$A_L-A_R=2\,\mathrm{artanh}\!\left[\tanh\tfrac a2\,\sin b\,\sin2(\alpha-\beta)\right]\simeq ab\sin2(\alpha-\beta).$$

With the dichroic layer first, circular light of either hand loses the same fraction, and the lossless retarder changes nothing afterwards. Without reflections, the signal is zero. Turning the stack reverses the order, so with the earlier $a$, $b$ and axes the reading goes from $1.14\times10^{-2}$ to zero. Half the sum is $5.7\times10^{-3}$, with no chiral material anywhere. The twisted stack is chiral as an arrangement, but its layers are not. A birefringent substrate or window can play the part of the retarder.

This also explains the factor $\frac12$ in the homogeneous film. Light reaching a fractional depth $s$ has passed a retarder of phase $bs$. The next slice, with dichroism $a\,ds$, contributes $ab\,s\,ds\,\sin2(\alpha-\beta)$, and $\int_0^1s\,ds=\frac12$.

**Q:** And the second way?

**A:** In an oriented material, optical activity depends on direction. It is described by a gyration tensor $G$, whose component along the beam takes the place of $\kappa$ in the signal when $a$ and $b$ are small (though not in the relations for $\mathbf D$ and $\mathbf B$ above). It is a pseudotensor: a symmetry operation $R$ of the material requires $G=\det(R)\,RGR^{T}$. The film-plane mirror gives $G_{zz}=-G_{zz}=0$, which is why our achiral film had no such term. Other achiral materials need not have that mirror.

Crystal class $\bar42m$ has a fourfold rotation about its $z$ axis combined with the mirror $z\to-z$. This operation has determinant $-1$ and exchanges the $x$ and $y$ diagonal entries, so $G_{xx}=-G_{yy}$ and $G_{zz}=0$. Its twofold axis along $x$ leaves $G_{xx}$ free. A plate cut with its normal along $x$ can thus have true optical activity, the same from both faces, although the crystal is achiral.

**Q:** What measurement would establish that the material itself is chiral?

**A:** Remove the orientation. In a random sample the average of $G$ is one third of its trace. Any improper symmetry operation reverses the trace, so an achiral material has trace zero; for $\bar42m$ the sum $G_{xx}+G_{yy}+G_{zz}$ vanishes as it must. A circular dichroism that remains in a truly isotropic sample requires chirality. A few large anisotropic grains stacked along the beam do not qualify, because they can act like the twisted stack above. In the oriented film, reading both faces separates out the reversing term, provided the film is homogeneous in depth and nothing else between the source of circular light and the detector is birefringent or linearly dichroic, whether it is turned with the film or stays fixed. The numerical output below lists the computed values.

## Calculated quantities

```
INPUTS (model film)
thickness = 2000 bohr = 105.8 nm
background permittivity = 2.25
resonances = 0.10, 0.13 hartree; width = 0.005 hartree
strengths S1, S2 = 1.0e-04, 1.0e-03 hartree^2
directions = 30, 0 degrees
photon energy = 0.10 hartree = 2.721 eV
k d = 1.4595 rad
ACHIRAL FILM, ONE-WAY PROPAGATION (CD in Naperian absorbance)
eps_xx = 2.39417+0.16045j
eps_yy = 2.25000+0.05000j
eps_xy = 0.00000+0.08660j
LD a = 0.19493, axis alpha = 29.12 degrees
LB b = 0.07019 rad, axis beta = 0.76 degrees
sin 2(alpha-beta) = 0.83604
CD, leading formula = 5.7194e-03
CD, Maxwell fields = 5.6945e-03 = 81.6 mdeg
CD, film turned over = -5.6945e-03 = -81.6 mdeg
CD, half thickness = 1.4283e-03
CD(half thickness)/CD(full) = 0.2508
transmitted L->L = 0.905965, R->R = 0.905965
transmitted L->R = 6.7603e-04, R->L = 5.8537e-03
SAME FILM AS A SLAB IN VACUUM, ALL REFLECTIONS
CD front = 4.6712e-03, CD back = -4.6712e-03
absorbed fraction: L = 0.083596, R = 0.079393
CHIRAL FILM, ONE-WAY PROPAGATION
kappa = 5.0e-04+5.0e-04j; true CD a3 = 2.9189e-03
CD face 1 = 8.6085e-03, CD face 2 = -2.7806e-03
half sum = 2.9140e-03, half difference = 5.6945e-03
CD from L->L and R->R alone = 2.9197e-03
SPECTRUM OF THE ACHIRAL FILM
omega = 0.080 hartree: CD = 2.433e-05, oscillator formula = 2.499e-05
omega = 0.100 hartree: CD = 5.695e-03, oscillator formula = 5.910e-03
omega = 0.115 hartree: CD = 6.875e-04, oscillator formula = 7.243e-04
omega = 0.130 hartree: CD = 5.218e-03, oscillator formula = 7.655e-03
omega = 0.150 hartree: CD = 4.964e-05, oscillator formula = 4.768e-05
smallest CD on 0.05-0.20 hartree = 7.43e-07
second width 0.003 hartree: sign change at 0.1651 hartree
SEPARATE LAYERS WITH THE SAME a, b AND AXES
CD retarder first = 1.1394e-02
CD stack turned over = 4.4e-16 (rounding level)
GYRATION TENSOR, ACHIRAL CLASS -42m (trial tensor, arb. units)
Gxx, Gyy, Gzz = 0.700, -0.700, 0.000
```
